# Double-Bit Errors in Words Whose Shared Error Probability Varies: a program that tests the result

```python
"""
Result under test: bits of a word share an error probability p that varies
between words (mean m, coefficient of variation c). Two chosen bits both fail
with probability m^2 (1 + c^2), exactly. The probability of two or more errors
in an n-bit word is R times that of independent bits with the same m, with
  (1+c^2) [1 - 2(n-2) mu3/(3 mu2)] <= R <= (1+c^2) / [1 - 2(n-2) m/3],
where mu_k is the mean of p^k and the upper bound requires 2(n-2) m < 3.
R / (1 + c^2) tends to 1 as (n-2) mu3/mu2 tends to 0.
Example: thermal retention errors in a magnetic memory, energies in eV.
"""
from fractions import Fraction
from itertools import product
from math import comb, exp, pi, sqrt
import numpy as np
from scipy import constants as const
from scipy.linalg import expm


def at_least_two(p, n):
    """Sum of binomial probabilities for 2..n errors (no cancellation)."""
    p = np.asarray(p, dtype=float)
    total = np.zeros_like(p)
    for k in range(2, n + 1):
        total += comb(n, k) * p**k * (1 - p)**(n - k)
    return total


def summarize(p, weight, n):
    """Moments, double-error probabilities, their ratio and its bounds."""
    m, mu2, mu3 = (float(np.sum(weight * p**k)) for k in (1, 2, 3))
    shared = float(np.sum(weight * at_least_two(p, n)))
    indep = float(at_least_two(m, n))
    factor = 1 + (mu2 - m * m) / m**2
    low = factor * (1 - 2 * (n - 2) * mu3 / (3 * mu2))
    high = factor / (1 - 2 * (n - 2) * m / 3)
    return dict(m=m, factor=factor, shared=shared, indep=indep,
                ratio=shared / indep, low=low, high=high)


def gaussian_grid(limit, points):
    z = np.linspace(-limit, limit, points)
    w = np.exp(-z * z / 2)
    w[0] /= 2
    w[-1] /= 2
    return z, w / w.sum()


# Exact enumeration of all error patterns of a six-bit word, two word classes
small_n = 6
classes = [(Fraction(1, 5), Fraction(1, 10)), (Fraction(4, 5), Fraction(1, 100))]
mean = sum(w * p for w, p in classes)
variance = sum(w * (p - mean)**2 for w, p in classes)
c2_exact = variance / mean**2
both = pairs = two_plus = exactly_two = single = Fraction(0)
for pattern in product((0, 1), repeat=small_n):
    prob = Fraction(0)
    for w, p in classes:
        term = w
        for bit in pattern:
            term *= p if bit else 1 - p
        prob += term
    errors = sum(pattern)
    single += prob * pattern[0]
    both += prob * pattern[0] * pattern[3]
    pairs += prob * comb(errors, 2)
    two_plus += prob * (errors >= 2)
    exactly_two += prob * (errors == 2)
assert single == mean and both - single**2 == variance
assert both == mean**2 * (1 + c2_exact)
assert pairs == comb(small_n, 2) * mean**2 * (1 + c2_exact)
third = sum(w * p**3 for w, p in classes)
assert pairs - 2 * comb(small_n, 3) * third <= two_plus <= pairs
assert pairs - 3 * comb(small_n, 3) * third <= exactly_two <= pairs

# Integer inequalities behind the bounds
for N in range(0, 200):
    assert comb(N, 2) - 2 * comb(N, 3) <= (N >= 2) <= comb(N, 2)
    assert comb(N, 2) - 3 * comb(N, 3) <= (N == 2) <= comb(N, 2)

# The ratio depends on the distribution only through c when p is small
n_bits = 72
x = (np.arange(20000) + 0.5) / 20000
flat = np.full(x.size, 1 / x.size)
shapes = {"uniform": 2 * x, "exponential": -np.log(1 - x),
          "two-class": np.where(x < 0.1, 5.5, 0.5)}
shape_results = {}
for name, shape in shapes.items():
    deviations = []
    for scale in (1e-5, 1e-6):
        res = summarize(scale * shape, flat, n_bits)
        assert res["low"] <= res["ratio"] <= res["high"]
        deviations.append(abs(res["ratio"] / res["factor"] - 1))
    assert deviations[1] < 1e-3
    assert abs(deviations[0] / deviations[1] - 10) < 0.5
    shape_results[name] = res

# Failure case: one word in a million is nearly dead although n*m is small
dead_fraction, dead_p, good_p = 1e-6, 0.5, 1e-6
dead = summarize(np.array([dead_p, good_p]),
                 np.array([dead_fraction, 1 - dead_fraction]), n_bits)
dead_over = dead["factor"] / dead["ratio"]
assert n_bits * dead["m"] < 1e-3 and dead_over > 100

# Retention example
kB = const.k / const.e
T_use = const.zero_Celsius + 85.0
kT = kB * T_use
barrier, spread = 1.45, 0.03
attempt, interval = 1e9, const.day
words = 2**24


def flip_probability(energy, temperature=T_use, rate=attempt):
    return -np.expm1(-rate * interval * np.exp(-energy / (kB * temperature)))


z, w = gaussian_grid(10, 401)
p_word = flip_probability(barrier + spread * z)
ex = summarize(p_word, w, n_bits)
sigma = spread / kT
lognormal_mean = attempt * interval * exp(-barrier / kT + sigma**2 / 2)
assert abs(ex["m"] / lognormal_mean - 1) < 1e-4
assert abs(ex["factor"] / exp(sigma**2) - 1) < 1e-4
mu2 = np.sum(w * p_word**2)
mu3 = np.sum(w * p_word**3)
assert abs(mu3 / (lognormal_mean**3 * exp(3 * sigma**2)) - 1) < 1e-3
assert ex["low"] <= ex["ratio"] <= ex["high"]
assert abs(ex["ratio"] / ex["factor"] - 1) < 1e-3
weak_barrier = np.sum(w * p_word**2 * (barrier + spread * z)) / mu2
assert abs(weak_barrier - (barrier - 2 * spread**2 / kT)) < 1e-5

# Random simulation of words at a raised error level with the same spread
rng = np.random.default_rng(12345)
sim_words, sim_mean = 4_000_000, 2e-4
sim_p = sim_mean * np.exp(sigma * rng.standard_normal(sim_words) - sigma**2 / 2)
sim_prob = np.mean(rng.binomial(n_bits, np.minimum(sim_p, 1)) >= 2)
sim_indep = float(at_least_two(sim_mean, n_bits))
sim_ratio = sim_prob / sim_indep
sim_error = sqrt(sim_prob / sim_words) / sim_indep
sim_low = exp(sigma**2) * (1 - 2 * (n_bits - 2) * sim_mean * exp(2 * sigma**2) / 3)
sim_high = exp(sigma**2) / (1 - 2 * (n_bits - 2) * sim_mean / 3)
assert sim_low - 4 * sim_error < sim_ratio < sim_high + 4 * sim_error

# Neglected: independent scatter of each bit's barrier
local_spread = 0.06
p_grid = flip_probability(barrier + spread * z[:, None] + local_spread * z[None, :])
g_word = p_grid @ w
local = summarize(g_word, w, n_bits)
population_factor = float(w @ p_grid**2 @ w) / local["m"]**2
assert abs(local["factor"] / exp(sigma**2) - 1) < 3e-3
assert population_factor > 10 * local["factor"]

# Neglected: temperature differences between words, barrier falling with T
T_rms, barrier_slope = 1.0, 0.003
dT = T_rms * z[None, :]
E_T = (barrier + spread * z[:, None]) * (1 - barrier_slope * dT)
p_T = flip_probability(E_T, T_use + dT)
thermal = summarize(p_T.ravel(), np.outer(w, w).ravel(), n_bits)
assert thermal["ratio"] > ex["ratio"]

# Neglected: screening that removes words beyond three standard deviations
z_cut, w_cut = gaussian_grid(3, 4001)
cut = summarize(flip_probability(barrier + spread * z_cut), w_cut, n_bits)
assert cut["ratio"] < ex["ratio"]

# Neglected: stray field of an adjacent bit (point dipoles, uniform reversal,
# adjacent bits initially antiparallel)
diameter, thickness, pitch, Ms = 40e-9, 1.5e-9, 100e-9, 1.0e6
moment = Ms * pi * diameter**2 / 4 * thickness
stray = const.mu_0 * moment / (4 * pi * pitch**3)
barrier_change = 2 * moment * stray / const.e
coupling = barrier_change / kT
a = 1e-4
first, second = a * exp(-coupling / 2), a * exp(coupling / 2)
generator = np.array([[-2 * first, first, first, 0], [0, -second, 0, second],
                      [0, 0, -second, second], [0, 0, 0, 0]])
final = expm(generator)[0]
pair_ratio = final[3] / (final[1] + final[3])**2
assert abs(pair_ratio / exp(coupling) - 1) < 1e-3
stray_effect = (n_bits - 1) / comb(n_bits, 2) * (pair_ratio - 1)

# Neglected: uncertain attempt rate; use at room temperature
fast = summarize(flip_probability(barrier + spread * z, rate=10 * attempt), w, n_bits)
assert abs(fast["ratio"] / ex["ratio"] - 1) < 3e-3
T_room = const.zero_Celsius + 25.0
room = summarize(flip_probability(barrier + spread * z, T_room), w, n_bits)
assert room["ratio"] > ex["ratio"] and room["m"] < ex["m"]

print(f"Six-bit word: mean p = {float(mean):.4f}, c^2 = {float(c2_exact):.4f}")
print(f"Six-bit word: both of two chosen bits fail = {float(both):.6f}")
print(f"Six-bit word: square of mean p = {float(mean**2):.6f}")
print(f"Six-bit word: expected failed pairs = {float(pairs):.6f}")
print(f"Six-bit word: probability of two or more errors = {float(two_plus):.6f}")
for name, res in shape_results.items():
    print(f"{name}: m = {res['m']:.3e}, 1+c^2 = {res['factor']:.5f}, R = {res['ratio']:.5f}")
print(f"Dead-word case: fraction {dead_fraction:.0e}, p = {dead_p}, other p = {good_p:.0e}")
print(f"Dead-word case: n*m = {n_bits * dead['m']:.3e}")
print(f"Dead-word case: 1+c^2 = {dead['factor']:.4e}, true R = {dead['ratio']:.4e}")
print(f"Dead-word case: 1+c^2 too large by factor {dead_over:.1f}")
print(f"Example: bits per word = {n_bits}, bit pairs = {comb(n_bits, 2)}, words = {words}")
print(f"Temperature = {T_use:.2f} K, thermal energy = {kT:.6f} eV")
print(f"Mean barrier = {barrier} eV, shared deviation = {spread} eV")
print(f"Attempt rate = {attempt:.1e} 1/s, scrub interval = {interval:.0f} s")
print(f"Mean barrier / kT = {barrier / kT:.3f}, deviation / kT = {sigma:.4f}")
print(f"Error probability at mean barrier = {flip_probability(barrier):.4e}")
print(f"Mean bit error probability m = {ex['m']:.4e}")
print(f"c^2 = {ex['factor'] - 1:.4f}, c = {sqrt(ex['factor'] - 1):.4f}")
print(f"1+c^2 = {ex['factor']:.5f}, exp((deviation/kT)^2) = {exp(sigma**2):.5f}")
print(f"Independent double-error probability = {ex['indep']:.4e}")
print(f"Shared-p double-error probability = {ex['shared']:.4e}")
print(f"R = {ex['ratio']:.5f}, bounds {ex['low']:.5f} to {ex['high']:.5f}")
print(f"mu3/mu2 = {mu3 / mu2:.4e}, 2(n-2)mu3/(3mu2) = {2 * (n_bits - 2) * mu3 / (3 * mu2):.4e}")
print(f"Mean barrier weighted by p^2 = {weak_barrier:.4f} eV")
print(f"Uncorrectable words per day, independent = {words * ex['indep']:.5f}")
print(f"Uncorrectable words per day, shared p = {words * ex['shared']:.5f}")
print(f"Simulation: words = {sim_words}, m = {sim_mean:.1e}")
print(f"Simulation: R = {sim_ratio:.3f}, standard error = {sim_error:.3f}")
print(f"Simulation: bounds on R = {sim_low:.3f} to {sim_high:.3f}")
print(f"Independent bit scatter = {local_spread} eV: m = {local['m']:.4e}")
print(f"With bit scatter: word-average 1+c^2 = {local['factor']:.4f}, R = {local['ratio']:.4f}")
print(f"With bit scatter: single-bit population 1+c^2 = {population_factor:.2f}")
print(f"With bit scatter: double-error probability = {local['shared']:.4e}")
print(f"With bit scatter: uncorrectable words per day = {words * local['shared']:.4f}")
print(f"Word temperature rms = {T_rms} K, barrier loss = {100 * barrier_slope:.1f} percent/K")
print(f"With temperature differences: R = {thermal['ratio']:.4f}")
print(f"Barriers cut at 3 standard deviations: R = {cut['ratio']:.4f}")
print(f"Bit diameter = {diameter * 1e9:.0f} nm, thickness = {thickness * 1e9:.1f} nm")
print(f"Pitch = {pitch * 1e9:.0f} nm, magnetization = {Ms / 1e3:.0f} kA/m")
print(f"Neighbour stray field = {stray * 1e3:.4f} mT")
print(f"Barrier change when neighbour flips = {barrier_change * 1e3:.3f} meV")
print(f"Adjacent-pair factor, antiparallel start = {pair_ratio:.4f}, adjacent pairs = {n_bits - 1}")
print(f"Stray-field change of word ratio, all words alternating = {100 * stray_effect:.3f} percent")
print(f"Tenfold attempt rate: m = {fast['m']:.4e}, R = {fast['ratio']:.5f}")
print(f"At {T_room:.2f} K, same barriers: m = {room['m']:.4e}, R = {room['ratio']:.4f}")
print("checks complete")
```

Printed output:

```
Six-bit word: mean p = 0.0280, c^2 = 1.6531
Six-bit word: both of two chosen bits fail = 0.002080
Six-bit word: square of mean p = 0.000784
Six-bit word: expected failed pairs = 0.031200
Six-bit word: probability of two or more errors = 0.024021
uniform: m = 1.000e-06, 1+c^2 = 1.33333, R = 1.33330
exponential: m = 1.000e-06, 1+c^2 = 1.99965, R = 1.99946
two-class: m = 1.000e-06, 1+c^2 = 3.25000, R = 3.24937
Dead-word case: fraction 1e-06, p = 0.5, other p = 1e-06
Dead-word case: n*m = 1.080e-04
Dead-word case: 1+c^2 = 1.1111e+05, true R = 1.7434e+02
Dead-word case: 1+c^2 too large by factor 637.3
Example: bits per word = 72, bit pairs = 2556, words = 16777216
Temperature = 358.15 K, thermal energy = 0.030863 eV
Mean barrier = 1.45 eV, shared deviation = 0.03 eV
Attempt rate = 1.0e+09 1/s, scrub interval = 86400 s
Mean barrier / kT = 46.982, deviation / kT = 0.9720
Error probability at mean barrier = 3.4084e-07
Mean bit error probability m = 5.4667e-07
c^2 = 1.5724, c = 1.2540
1+c^2 = 2.57244, exp((deviation/kT)^2) = 2.57245
Independent double-error probability = 7.6384e-10
Shared-p double-error probability = 1.9647e-09
R = 2.57208, bounds 2.57201 to 2.57251
mu3/mu2 = 3.6176e-06, 2(n-2)mu3/(3mu2) = 1.6882e-04
Mean barrier weighted by p^2 = 1.3917 eV
Uncorrectable words per day, independent = 0.01282
Uncorrectable words per day, shared p = 0.03296
Simulation: words = 4000000, m = 2.0e-04
Simulation: R = 2.416, standard error = 0.077
Simulation: bounds on R = 2.414 to 2.597
Independent bit scatter = 0.06 eV: m = 3.6169e-06
With bit scatter: word-average 1+c^2 = 2.5709, R = 2.5684
With bit scatter: single-bit population 1+c^2 = 109.32
With bit scatter: double-error probability = 8.5866e-08
With bit scatter: uncorrectable words per day = 1.4406
Word temperature rms = 1.0 K, barrier loss = 0.3 percent/K
With temperature differences: R = 2.7451
Barriers cut at 3 standard deviations: R = 2.2886
Bit diameter = 40 nm, thickness = 1.5 nm
Pitch = 100 nm, magnetization = 1000 kA/m
Neighbour stray field = 0.1885 mT
Barrier change when neighbour flips = 4.435 meV
Adjacent-pair factor, antiparallel start = 1.1545, adjacent pairs = 71
Stray-field change of word ratio, all words alternating = 0.429 percent
Tenfold attempt rate: m = 5.4667e-06, R = 2.56872
At 298.15 K, same barriers: m = 5.2784e-11, R = 3.9095
checks complete
```
